# Linear-in-Temperature Metal Resistivity from Ziman's Formula and Classical Phonons: a program that tests the result

```python
"""Classical phonon resistivity from Ziman's weak-scattering formula.

Result under test, for one conduction electron per ion:
  rho = m^2/(4 pi hbar^3 e^2 kF^3) * kB T/(M c^2)
        * integral from 0 to 2kF of q^3 |w(q)|^2 dq
m: electron mass; M: ion mass; c: longitudinal sound speed; kF: Fermi
wavenumber; w(q): Fourier transform of one screened ion potential.
The structure factor S = kB T/(M c^2) is a long-wavelength result; its use
up to 2kF is a model, which is compared below with an fcc spring crystal.
Physical quantities are held in SI units; some tests use reduced units.
"""
import numpy as np
from scipy import constants as const

hbar, e, m = const.hbar, const.e, const.m_e
kB, eps0, pi = const.k, const.epsilon_0, np.pi


def integrate(function, low, high, points=100):
    nodes, weights = np.polynomial.legendre.leggauss(points)
    x = 0.5 * (high - low) * nodes + 0.5 * (high + low)
    return 0.5 * (high - low) * np.sum(weights * function(x))


# Round model parameters in the rough regime of copper wiring.
density = 85e27
ion_mass = 64 * const.atomic_mass
sound_speed = 5000.0
temperature, hot_temperature = 300.0, 400.0
line_width = 20e-9

kF = (3 * pi**2 * density) ** (1 / 3)
EF = hbar**2 * kF**2 / (2 * m)
vF = hbar * kF / m
kappa = np.sqrt(3 * density * e**2 / (2 * eps0 * EF))
qmax = 2 * kF
q_debye = (6 * pi**2 * density) ** (1 / 3)


def ion_potential(q):
    return -(e**2 / eps0) / (q**2 + kappa**2)


def structure_factor(T):
    return kB * T / (ion_mass * sound_speed**2)


y = qmax**2 / kappa**2
screening_integral = 0.5 * (np.log(1 + y) - y / (1 + y))


def model_resistivity(T):
    return (m**2 * structure_factor(T) * (e**2 / eps0)**2
            * screening_integral / (4 * pi * hbar**3 * e**2 * kF**3))


# Density of states behind the screening length, from a finite difference.
def electron_density(energy):
    return (2 * m * energy) ** 1.5 / (3 * pi**2 * hbar**3)


step = 1e-4 * EF
dos = (electron_density(EF + step) - electron_density(EF - step)) / (2 * step)
assert abs(dos * e**2 / eps0 / kappa**2 - 1) < 1e-6

# Fourier transform of the real-space screened Coulomb potential.
for q_test in (0.4 * kF, 1.7 * kF):
    transform = integrate(
        lambda r: -e**2 / eps0 * np.exp(-kappa * r) * np.sin(q_test * r)
        / q_test, 0, 40 / kappa, 240)
    assert abs(transform / ion_potential(q_test) - 1) < 1e-8

# Closed screening integral against quadrature.
numeric_integral = integrate(lambda q: q**3 / (q**2 + kappa**2)**2, 0, qmax)
assert abs(numeric_integral / screening_integral - 1) < 1e-10

# Matrix element of superposed potentials in a one-dimensional periodic box.
box, width = 10.0, 0.3
positions = np.array([0.7, 2.2, 3.9, 6.1, 8.8])
q_box = 2 * pi * 3 / box
grid = np.arange(2000) * box / 2000
potential = np.zeros_like(grid)
for position in positions:
    for image in (-1, 0, 1):
        distance = grid - position - image * box
        potential += np.exp(-distance**2 / (2 * width**2))
element = np.mean(potential * np.exp(-1j * q_box * grid))
single = width * np.sqrt(2 * pi) * np.exp(-(width * q_box)**2 / 2)
static_s = abs(np.sum(np.exp(-1j * q_box * positions)))**2 / len(positions)
predicted = len(positions) * static_s * single**2 / box**2
assert abs(abs(element)**2 / predicted - 1) < 1e-8


def ring_structure_factor(reduced_temperature, atoms=120):
    """Full thermal S at the smallest q of a ring; spacing and spring are 1.

    Here c^2 = 1/M, so reduced_temperature equals kB T/(M c^2).
    """
    identity = np.eye(atoms)
    springs = (2 * identity - np.roll(identity, 1, axis=0)
               - np.roll(identity, -1, axis=0))
    covariance = reduced_temperature * np.linalg.pinv(
        springs, rcond=1e-10, hermitian=True)
    variance = np.diag(covariance)
    relative = variance[:, None] + variance[None, :] - 2 * covariance
    index = np.arange(atoms)
    q = 2 * pi / atoms
    phase = np.exp(-1j * q * (index[:, None] - index[None, :]))
    return np.sum(phase * np.exp(-q**2 * relative / 2)).real / atoms


def golden_rule_rate(s_value):
    """Decay of a dipole distribution from a full integral over final k."""
    alpha = 0.7
    initial = np.array([np.sin(alpha), 0.0, np.cos(alpha)])
    lengths = np.linspace(0.95, 1.05, 201)
    cosines, weights = np.polynomial.legendre.leggauss(40)
    phi = 2 * pi * np.arange(60) / 60
    radius = lengths[:, None, None]
    mu = cosines[None, :, None]
    angle = phi[None, None, :]
    overlap = initial[0] * np.sqrt(1 - mu**2) * np.cos(angle) \
        + initial[2] * mu
    q = kF * np.sqrt(np.maximum(1 + radius**2 - 2 * radius * overlap, 0))
    sigma = 0.005
    delta = np.exp(-(radius**2 - 1)**2 / (2 * sigma**2)) \
        / (np.sqrt(2 * pi) * sigma * EF)
    loss = 1 - mu / initial[2]
    integrand = radius**2 * delta * loss * s_value * ion_potential(q)**2
    total = np.sum(integrand * weights[None, :, None])
    total *= kF**3 * (lengths[1] - lengths[0]) * 2 * pi / 60
    return 2 * pi / hbar * density * total / (2 * pi)**3


# Boltzmann conductivity per unit relaxation time.
k = np.linspace(0.9 * kF, 1.1 * kF, 8001)
reduced_energy = (hbar**2 * k**2 / (2 * m) - EF) / (kB * temperature)
minus_df = 1 / (4 * kB * temperature * np.cosh(reduced_energy / 2)**2)
conductivity_per_tau = e**2 / (3 * pi**2) * np.sum(
    k**2 * (hbar * k / m)**2 * minus_df) * (k[1] - k[0])
assert abs(conductivity_per_tau / (density * e**2 / m) - 1) < 1e-4

# Complete result: spring-ring S, direct scattering rate, Boltzmann current.
direct_resistivities = []
for T in (temperature, hot_temperature):
    ring_s = ring_structure_factor(structure_factor(T))
    assert abs(ring_s / structure_factor(T) - 1) < 1e-3
    direct = golden_rule_rate(ring_s) / conductivity_per_tau
    direct_resistivities.append(direct)
    assert abs(direct / model_resistivity(T) - 1) < 2e-3
direct_exponent = np.log(direct_resistivities[1] / direct_resistivities[0]) \
    / np.log(hot_temperature / temperature)
assert abs(direct_exponent - 1) < 1e-3


def quantum_factor(x):
    return (x / (2 * np.sinh(x / 2)))**2


# Quantum factor from electron occupation integrals and phonon occupations.
def fermi(z):
    return 1 / (np.exp(z) + 1)


for x in (0.3, 1.7, 4.0):
    loss = integrate(lambda z: fermi(z) * (1 - fermi(z - x)), -45, 45, 500)
    gain = integrate(lambda z: fermi(z) * (1 - fermi(z + x)), -45, 45, 500)
    phonons = 1 / np.expm1(x)
    combined = x / 2 * ((phonons + 1) * loss + phonons * gain)
    assert abs(combined / quantum_factor(x) - 1) < 1e-7
assert abs((1 - quantum_factor(0.1)) / (0.1**2 / 12) - 1) < 1e-3


def continuum_quantum(T):
    """Model resistivity with quantum modes of frequency c q."""
    q_thermal = kB * T / (hbar * sound_speed)
    upper = min(qmax, 60 * q_thermal)
    value = integrate(
        lambda q: q**3 / (q**2 + kappa**2)**2
        * quantum_factor(q / q_thermal), 0, upper, 160)
    return model_resistivity(T) * value / screening_integral


cold_exponent = np.log(continuum_quantum(2.2) / continuum_quantum(2.0)) \
    / np.log(1.1)
assert abs(cold_exponent - 5) < 0.02

# Nearest-neighbour fcc spring crystal.
lattice = (4 / density) ** (1 / 3)
primitive = lattice / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
reciprocal = 2 * pi * np.linalg.inv(primitive).T
neighbor_steps = np.array([[1, 0, 0], [0, 1, 0], [0, 0, 1],
                           [1, -1, 0], [1, 0, -1], [0, 1, -1]])
bonds = neighbor_steps @ primitive
bond_units = bonds / np.linalg.norm(bonds, axis=1)[:, None]
bond_tensors = np.einsum('bi,bj->bij', bond_units, bond_units)


def stiffness(q_vectors):
    """Force-constant matrix for unit spring constant."""
    waves = 4 * np.sin(q_vectors @ bonds.T / 2)**2
    return np.einsum('...b,bij->...ij', waves, bond_tensors)


# One-phonon S of a finite crystal, assembled spring by spring.
size = 4
sites = np.array(list(np.ndindex(size, size, size)))
number = {tuple(site): i for i, site in enumerate(sites)}
force = np.zeros((3 * len(sites), 3 * len(sites)))
for i, site in enumerate(sites):
    for shift, tensor in zip(neighbor_steps, bond_tensors):
        j = number[tuple((site + shift) % size)]
        a, b = slice(3 * i, 3 * i + 3), slice(3 * j, 3 * j + 3)
        force[a, a] += tensor
        force[b, b] += tensor
        force[a, b] -= tensor
        force[b, a] -= tensor
covariance = np.linalg.pinv(force, rcond=1e-10, hermitian=True)
q_integer = np.array([1, 2, 7])
q_umklapp = q_integer @ reciprocal / size
phases = np.exp(-2j * pi * (sites @ q_integer) / size)
mode = (phases[:, None] * q_umklapp[None, :]).ravel()
supercell_s = (mode.conj() @ covariance @ mode).real / len(sites)
formula_s = q_umklapp @ np.linalg.solve(stiffness(q_umklapp), q_umklapp)
assert abs(supercell_s / formula_s - 1) < 1e-8


def directions(points):
    nodes, weights = np.polynomial.legendre.leggauss(points)
    mu = (nodes + 1) / 2
    phi = (np.arange(points) + 0.5) * pi / (2 * points)
    radius = np.sqrt(1 - mu**2)[:, None]
    unit = np.stack([radius * np.cos(phi), radius * np.sin(phi),
                     mu[:, None] + 0 * phi], axis=-1)
    area = np.repeat(weights / 2 / points, points)
    return unit.reshape(-1, 3), area


units, areas = directions(48)
q_small = 0.01 / lattice * units
small_modes = np.linalg.solve(stiffness(q_small), q_small[..., None])[..., 0]
inverse_stiffness = np.sum(areas * np.sum(q_small * small_modes, axis=1))
spring = ion_mass * sound_speed**2 * inverse_stiffness


def lattice_ratios(q_points, angle_points, temperatures):
    """Classical and quantum crystal resistivities over the classical model.

    The Fermi sphere is taken to shift rigidly, which gives a variational
    upper bound on the resistivity of the anisotropic crystal.
    """
    nodes, weights = np.polynomial.legendre.leggauss(q_points)
    q_values = qmax * (nodes + 1) / 2
    q_weights = qmax * weights / 2 * q_values**3 * ion_potential(q_values)**2
    q_weights /= np.sum(q_weights)
    unit, area = directions(angle_points)
    classical = 0.0
    quantum = np.zeros(len(temperatures))
    for q, weight in zip(q_values, q_weights):
        values, vectors = np.linalg.eigh(spring * stiffness(q * unit))
        projection = np.einsum('ni,nij->nj', q * unit, vectors)**2
        terms = projection / values * ion_mass * sound_speed**2
        classical += weight * np.sum(area[:, None] * terms)
        frequency = np.sqrt(values / ion_mass)
        for i, T in enumerate(temperatures):
            factor = quantum_factor(hbar * frequency / (kB * T))
            quantum[i] += weight * np.sum(area[:, None] * terms * factor)
    return classical, quantum


temperatures = (temperature, hot_temperature)
coarse_classical, coarse_quantum = lattice_ratios(24, 32, temperatures)
crystal_ratio, quantum_ratios = lattice_ratios(36, 48, temperatures)
crystal_shift = abs(crystal_ratio / coarse_classical - 1)
quantum_shift = np.max(abs(quantum_ratios / coarse_quantum - 1))
assert crystal_shift < 5e-3 and quantum_shift < 5e-3
assert crystal_ratio > 1
quantum_rho = quantum_ratios * np.array(
    [model_resistivity(T) for T in temperatures])
quantum_exponent = np.log(quantum_rho[1] / quantum_rho[0]) \
    / np.log(hot_temperature / temperature)
assert 1 < quantum_exponent < 1.3


def zone_values(points):
    fraction = (np.arange(points) + 0.5) / points
    mesh = np.stack(np.meshgrid(fraction, fraction, fraction,
                                indexing='ij'), axis=-1).reshape(-1, 3)
    values = np.linalg.eigvalsh(spring * stiffness(mesh @ reciprocal))
    mean_square = kB * temperature * np.mean(1 / values)
    return mean_square, np.sqrt(np.max(values) / ion_mass)


# The acoustic singularity gives an error inversely proportional to the mesh.
u8, _ = zone_values(8)
u16, _ = zone_values(16)
u32, max_frequency = zone_values(32)
mean_square = 2 * u32 - u16
displacement_shift = abs(mean_square / (2 * u16 - u8) - 1)
assert displacement_shift < 0.02
debye_waller = qmax**2 * mean_square


def lindhard(x):
    return 0.5 + (1 - x**2) / (4 * x) * np.log(abs((1 + x) / (1 - x)))


# Static response integral over occupied electron states.
x = 0.6
response = sum(integrate(
    lambda p: p / (2 * x) * np.log(abs((p + x) / (p - x))), low, high, 240)
    for low, high in ((0, x), (x, 1)))
assert abs(response / lindhard(x) - 1) < 1e-4
lindhard_integral = integrate(
    lambda q: q**3 / (q**2 + kappa**2 * lindhard(q / qmax))**2,
    0, qmax, 240)
lindhard_ratio = lindhard_integral / screening_integral

outer_share = integrate(lambda q: q**3 / (q**2 + kappa**2)**2,
                        q_debye, qmax) / screening_integral
rho, hot_rho = (model_resistivity(T) for T in temperatures)
tau = m / (density * e**2 * rho)
mean_free_path = vF * tau
crystal_path = mean_free_path / quantum_ratios[0]
to_micro_ohm_cm = 1e8


def show(label, value, unit='', digits=5):
    print(f'{label}: {value:.{digits}g} {unit}'.rstrip())


print('MODEL INPUTS')
show('electron and ion density', density * 1e-27, 'nm^-3')
show('ion mass', ion_mass / const.atomic_mass, 'u')
show('longitudinal sound speed', sound_speed / 1000, 'km/s')
show('lower temperature', temperature, 'K')
show('higher temperature', hot_temperature, 'K')
show('line width', line_width * 1e9, 'nm')
print('CLASSICAL MODEL')
show('Fermi wavenumber kF', kF * 1e-9, 'nm^-1')
show('Fermi energy', EF / e, 'eV')
show('Fermi speed', vF / 1000, 'km/s')
show('screening wavenumber kappa', kappa * 1e-9, 'nm^-1')
show('y = 4 kF^2/kappa^2', y)
show('screening integral', screening_integral)
show('thermal energy at 300 K', kB * temperature / e, 'eV')
show('M c^2', ion_mass * sound_speed**2 / e, 'eV')
show('S at 300 K', structure_factor(temperature))
show('S at 400 K', structure_factor(hot_temperature))
show('relaxation time at 300 K', tau * 1e15, 'fs')
show('resistivity at 300 K', rho * to_micro_ohm_cm, 'microohm cm')
show('resistivity at 300 K, converted', rho * 1e9, 'nanoohm m')
show('resistivity at 400 K', hot_rho * to_micro_ohm_cm, 'microohm cm')
show('resistivity slope', (hot_rho - rho) / (hot_temperature - temperature)
     * to_micro_ohm_cm, 'microohm cm/K')
show('relative temperature coefficient at 300 K',
     (hot_rho / rho - 1) / (hot_temperature - temperature), 'K^-1')
show('temperature exponent from direct calculation', direct_exponent)
print('RANGE AND NEGLECTED EFFECTS')
show('Debye wavenumber', q_debye * 1e-9, 'nm^-1')
show('integral share above Debye wavenumber', 100 * outer_share, '%')
show('fcc lattice constant', lattice * 1e9, 'nm')
show('maximum sampled phonon energy', hbar * max_frequency / e * 1000, 'meV')
show('classical crystal/model resistivity ratio', crystal_ratio)
show('classical crystal ratio mesh shift', 100 * crystal_shift, '%', 2)
show('quantum/classical crystal ratio at 300 K',
     quantum_ratios[0] / crystal_ratio)
show('quantum/classical crystal ratio at 400 K',
     quantum_ratios[1] / crystal_ratio)
show('quantum crystal ratio mesh shift', 100 * quantum_shift, '%', 2)
show('quantum crystal resistivity at 300 K',
     quantum_rho[0] * to_micro_ohm_cm, 'microohm cm')
show('quantum crystal resistivity at 400 K',
     quantum_rho[1] * to_micro_ohm_cm, 'microohm cm')
show('quantum crystal exponent, 300 to 400 K', quantum_exponent)
show('quantum/classical continuum ratio at 300 K',
     continuum_quantum(temperature) / rho)
show('continuum exponent near 2 K', cold_exponent)
show('Debye-Waller exponent 2W at 2kF and 300 K', debye_waller)
show('Debye-Waller mesh shift', 100 * displacement_shift, '%', 2)
show('Lindhard/Thomas-Fermi continuum resistivity ratio', lindhard_ratio)
show('thermal energy/Fermi energy at 300 K', kB * temperature / EF)
show('model mean free path at 300 K', mean_free_path * 1e9, 'nm')
show('quantum crystal mean free path at 300 K', crystal_path * 1e9, 'nm')
show('1/(kF mean free path), quantum crystal', 1 / (kF * crystal_path))
show('quantum crystal mean free path/line width', crystal_path / line_width)
print('PASS')
```

Output:

```
MODEL INPUTS
electron and ion density: 85 nm^-3
ion mass: 64 u
longitudinal sound speed: 5 km/s
lower temperature: 300 K
higher temperature: 400 K
line width: 20 nm
CLASSICAL MODEL
Fermi wavenumber kF: 13.602 nm^-1
Fermi energy: 7.0494 eV
Fermi speed: 1574.7 km/s
screening wavenumber kappa: 18.091 nm^-1
y = 4 kF^2/kappa^2: 2.2613
screening integral: 0.24438
thermal energy at 300 K: 0.025852 eV
M c^2: 16.583 eV
S at 300 K: 0.001559
S at 400 K: 0.0020786
relaxation time at 300 K: 149.6 fs
resistivity at 300 K: 0.27908 microohm cm
resistivity at 300 K, converted: 2.7908 nanoohm m
resistivity at 400 K: 0.3721 microohm cm
resistivity slope: 0.00093025 microohm cm/K
relative temperature coefficient at 300 K: 0.0033333 K^-1
temperature exponent from direct calculation: 0.99995
RANGE AND NEGLECTED EFFECTS
Debye wavenumber: 17.138 nm^-1
integral share above Debye wavenumber: 65.725 %
fcc lattice constant: 0.36103 nm
maximum sampled phonon energy: 33.754 meV
classical crystal/model resistivity ratio: 8.2116
classical crystal ratio mesh shift: 0.0003 %
quantum/classical crystal ratio at 300 K: 0.93798
quantum/classical crystal ratio at 400 K: 0.96439
quantum crystal ratio mesh shift: 0.00032 %
quantum crystal resistivity at 300 K: 2.1495 microohm cm
quantum crystal resistivity at 400 K: 2.9468 microohm cm
quantum crystal exponent, 300 to 400 K: 1.0965
quantum/classical continuum ratio at 300 K: 0.62252
continuum exponent near 2 K: 4.9985
Debye-Waller exponent 2W at 2kF and 300 K: 0.03681
Debye-Waller mesh shift: 0.022 %
Lindhard/Thomas-Fermi continuum resistivity ratio: 1.2119
thermal energy/Fermi energy at 300 K: 0.0036673
model mean free path at 300 K: 235.57 nm
quantum crystal mean free path at 300 K: 30.585 nm
1/(kF mean free path), quantum crystal: 0.0024037
quantum crystal mean free path/line width: 1.5292
PASS
```
